\section*{Question: how long does velocity overshoot last after a field step in 4H-SiC?}

I am modelling electrons in a low-mobility 4H-SiC channel. The field is uniform and zero for $t<0$, then jumps to $E=$ 200 kV/cm at $t=0$. The lattice stays at $T_0=$ 300 K, and the electrons start at that temperature.

My model treats them as a nondegenerate three-dimensional gas with constant effective mass $m$, constant density and mean energy $\tfrac32 k_BT_e$. The mobility is $\mu=\mu_0T_0/T_e$, and the excess energy relaxes with a constant time $\tau_w$. My assumed parameters, which are not measured properties of SiC, are:
\begin{itemize}
\item low-field mobility $\mu_0=$ 20 cm$^2$/(V\,s);
\item energy relaxation time $\tau_w=$ 0.5 ps;
\item effective mass $m=$ 0.4 free-electron masses.
\end{itemize}

What is the saturation velocity $v_{\rm sat}$ of this model? What are $T_e$ and $v$ at $t=$ 50 fs? For what time, and over what distance, does $v$ exceed $v_{\rm sat}$?

\section*{Answer}

Let $q>0$ be the elementary charge, and let $E$ and $v$ be magnitudes, since electrons drift against the field.

\subsection*{1. The two balances}

Per electron,
\begin{equation}
m\frac{dv}{dt}=qE-\frac{qv}{\mu(T_e)},\qquad
\frac32k_B\frac{dT_e}{dt}=qEv-\frac{3k_B(T_e-T_0)}{2\tau_w}.
\end{equation}
The momentum relaxation time is $\tau_m=m\mu/q$. At $T_e=T_0$ it is 4.55 fs. If it is short compared with the time over which $T_e$ changes, the inertia term can be dropped:
\begin{equation}
v=\mu_0E\,\frac{T_0}{T_e}.
\end{equation}
I start this solution at $t=0$, which replaces the brief initial acceleration by a jump to
\begin{equation}
\mu_0E=(20\ \mathrm{cm^2/(V\,s)})(200\ \mathrm{kV/cm})=40.0\ \mathrm{nm/ps}.
\end{equation}
At this speed the drift energy $\tfrac12mv^2$ is 0.047 of $\tfrac32k_BT_0$, so I leave it out of the energy balance. The fraction falls as $v$ drops and $T_e$ rises.

\subsection*{2. Saturation velocity}

In steady state, inserting $v$ into the energy balance gives
\begin{equation}
T_e(T_e-T_0)=\frac{2q\mu_0T_0\tau_w}{3k_B}E^2 .
\end{equation}
For $E\to\infty$, $T_e$ becomes proportional to $E$, and $v$ tends to
\begin{equation}
v_{\rm sat}=\sqrt{\frac{3\mu_0}{2\tau_w}\frac{k_BT_0}{q}}
=\sqrt{\frac{3(20\ \mathrm{cm^2/(V\,s)})(0.0259\ \mathrm{V})}{2(0.5\ \mathrm{ps})}}
=12.5\ \mathrm{nm/ps}.
\end{equation}
This is the limit of the assumed model, not a material constant of 4H-SiC. Define $a=\mu_0E/v_{\rm sat}=$ 3.21.

\subsection*{3. The early transient}

For $t\ll\tau_w$, drop the energy loss term. Then
\begin{equation}
T_e\frac{dT_e}{dt}=\frac{2q\mu_0T_0E^2}{3k_B}=\frac{a^2T_0^2}{\tau_w}.
\end{equation}
Integrating from $T_e(0)=T_0$,
\begin{equation}
T_e^2=T_0^2\left(1+2a^2\frac{t}{\tau_w}\right),\qquad
v(t)=\frac{\mu_0E}{\sqrt{1+2a^2t/\tau_w}} .
\end{equation}
The heating time is $\tau_w/(2a^2)=$ 24.2 fs. The initial $\tau_m$ is less than a fifth of it, which supports dropping the inertia.

At $t=$ 50 fs, a tenth of $\tau_w$,
\begin{equation}
T_e=(300\ \mathrm{K})\sqrt{1+2(3.21)^2\frac{50\ \mathrm{fs}}{500\ \mathrm{fs}}}=525\ \mathrm{K},
\end{equation}
\begin{equation}
v=(40.0\ \mathrm{nm/ps})\frac{300\ \mathrm{K}}{525\ \mathrm{K}}=22.9\ \mathrm{nm/ps}.
\end{equation}
This is above $v_{\rm sat}$.

\subsection*{4. When the overshoot ends}

The end of the overshoot is not early compared with $\tau_w$, so restore the loss term. With $u=T_e/T_0$,
\begin{equation}
\tau_w\frac{du}{dt}=\frac{a^2+u-u^2}{u},\qquad v=v_{\rm sat}\frac{a}{u}.
\end{equation}
Set $r=\sqrt{1+4a^2}$, $p=(r+1)/2$ and $n=(r-1)/2$. The numerator is then $(p-u)(u+n)$, and $u$ rises from 1 towards $p$. Partial fractions, together with $dx=v\,dt$, give
\begin{equation}
\frac{t}{\tau_w}=\frac1r\left[p\ln\frac{n}{p-u}-n\ln\frac{u+n}{p}\right],\qquad
\frac{x}{v_{\rm sat}\tau_w}=\frac ar\ln\frac{n(u+n)}{p(p-u)} .
\end{equation}
At $t=$ 50 fs the first relation gives $v=$ 23.3 nm/ps, within 3 per cent of the early formula.

The velocity equals $v_{\rm sat}$ when $u=a$, which is below $p$. Setting $u=a$,
\begin{equation}
t_o=0.744\,\tau_w=(0.744)(0.5\ \mathrm{ps})=0.372\ \mathrm{ps},
\end{equation}
\begin{equation}
x_o=1.03\,v_{\rm sat}\tau_w=(1.03)(12.5\ \mathrm{nm/ps})(0.5\ \mathrm{ps})=6.44\ \mathrm{nm}.
\end{equation}
Afterwards $v$ settles to $v_{\rm sat}a/p=$ 10.7 nm/ps, below $v_{\rm sat}$ because the field is finite.

For $a\gg1$ the two relations become $t_o\simeq\tfrac12\tau_w\ln a$ and $x_o\simeq\tfrac12v_{\rm sat}\tau_w\ln(4a)$. The scales are therefore $\tau_w$ and $v_{\rm sat}\tau_w$, with factors that grow logarithmically with the field.

\textbf{Result for your model:} $v_{\rm sat}=$ 12.5 nm/ps. At 50 fs, the early formula gives $T_e=$ 525 K and $v=$ 22.9 nm/ps. The overshoot lasts 0.372 ps and covers 6.44 nm.